# Incident flux in a feature from backward diffuse trajectories at frozen coverage: a numerical check

```python
"""Backward trajectories for the flux inside a hole at frozen coverage.

Result under test: (incident flux at a patch)/(flux on the open surface) equals
the mean, over all cosine-law launches from the patch, of the product of
(1 - sticking) over later impacts, taken when the trajectory leaves the mouth.
Geometry: cylinder of radius 1, mouth at z = 0, floor at z = depth.
A flux lobe of power p means emitted flux per solid angle ~ cos(angle)**p;
p = 1 is the diffuse (cosine) law. Weight = product of survival factors.
"""
from types import SimpleNamespace
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import toeplitz

rng = np.random.default_rng(20417)
WALL, FLOOR, MOUTH = 0, 1, 2


def launch_disk(n, z, surface):
    r, phi = np.sqrt(rng.random(n)), 2*np.pi*rng.random(n)
    return np.array([r*np.cos(phi), r*np.sin(phi), np.full(n, z)]), np.full(n, surface)


def launch_wall(n, z_low, z_high):
    phi = 2*np.pi*rng.random(n)
    z = z_low + (z_high - z_low)*rng.random(n)
    return np.array([np.cos(phi), np.sin(phi), z]), np.full(n, WALL)


def emit(pos, surface, power):
    """Random directions about the inward normal with the given flux lobe."""
    n = surface.size
    c = rng.random(n)**(1/(power + 1))
    s = np.sqrt(1 - c*c)
    phi = 2*np.pi*rng.random(n)
    a, b = s*np.cos(phi), s*np.sin(phi)
    wall = surface == WALL
    dx = np.where(wall, -c*pos[0] - a*pos[1], a)
    dy = np.where(wall, -c*pos[1] + a*pos[0], b)
    dz = np.where(wall, b, np.where(surface == FLOOR, -c, c))
    return np.array([dx, dy, dz])


def fly(pos, d, depth):
    """Next surface met, flight length, and cosine to that surface's normal."""
    a = d[0]**2 + d[1]**2 + 1e-300
    b = pos[0]*d[0] + pos[1]*d[1]
    gap = np.maximum(1 - pos[0]**2 - pos[1]**2, 0)
    t_side = (-b + np.sqrt(b*b + a*gap))/a
    t_end = np.where(d[2] > 0, depth - pos[2], -pos[2])/d[2]
    side = t_side < t_end
    t = np.where(side, t_side, t_end)
    new = pos + t*d
    surface = np.where(side, WALL, np.where(d[2] > 0, FLOOR, MOUTH))
    radius = np.where(side, np.hypot(new[0], new[1]), 1.0)
    new[0] /= radius
    new[1] /= radius
    new[2] = np.where(surface == FLOOR, depth, np.clip(new[2], 0, depth))
    cosine = np.where(side, new[0]*d[0] + new[1]*d[1], np.abs(d[2]))
    return new, surface, t, np.clip(cosine, 0, 1)


def walk(start, depth, stick, first_power=1, power=1, patch=None,
         lobe_weight=1, kill=False):
    """Follow all trajectories until each has left the mouth (or been killed)."""
    pos, surface = start
    n = surface.size
    weight, path, bounces = np.ones(n), np.zeros(n), np.zeros(n)
    exit_cos, score, aged = np.ones(n), np.zeros(n), np.zeros(n)
    ids = np.arange(n)
    current_power = first_power
    while ids.size:
        direction = emit(pos, surface, current_power)
        current_power = power
        pos, surface, length, cosine = fly(pos, direction, depth)
        path[ids] += length
        out = surface == MOUTH
        exit_cos[ids[out]] = cosine[out]
        keep = ~out
        ids, pos, surface, cosine = ids[keep], pos[:, keep], surface[keep], cosine[keep]
        bounces[ids] += 1
        if patch is not None:
            hit = ids[patch(pos[2], surface)]
            score[hit] += weight[hit]
            aged[hit] += weight[hit]*path[hit]
        beta = stick(pos[2])
        if kill:
            alive = rng.random(ids.size) >= beta
            weight[ids[~alive]] = 0
            ids, pos, surface = ids[alive], pos[:, alive], surface[alive]
        else:
            weight[ids] *= 1 - beta
            if lobe_weight != 1:
                weight[ids] *= (lobe_weight + 1)/2*cosine**(lobe_weight - 1)
    return SimpleNamespace(weight=weight, path=path, bounces=bounces,
                           exit_cos=exit_cos, score=score, aged=aged)


def ring_balance(depth, stick, n=400):
    """Deterministic flux balance on rings, from coaxial-disk exchange areas."""
    def disk(h):
        return np.pi*(np.sqrt(h*h + 4) - h)**2/4
    dz = depth/n
    edge = np.linspace(0, depth, n + 1)
    mid = (edge[1:] + edge[:-1])/2
    k = np.arange(1, n)
    column = np.empty(n)
    column[0] = 2*np.pi*dz - 2*(np.pi - disk(dz))
    column[1:] = disk((k - 1)*dz) - 2*disk(k*dz) + disk((k + 1)*dz)
    exchange = np.zeros((n + 1, n + 1))
    exchange[:n, :n] = toeplitz(column)
    to_floor = disk(depth - edge[1:]) - disk(depth - edge[:-1])
    exchange[:n, n] = exchange[n, :n] = to_floor
    to_mouth = np.append(disk(edge[:-1]) - disk(edge[1:]), disk(depth))
    area = np.append(np.full(n, 2*np.pi*dz), np.pi)
    beta = stick(np.append(mid, depth))
    matrix = np.eye(n + 1) - exchange*(1 - beta)/area[:, None]
    flux = np.linalg.solve(matrix, to_mouth/area)
    uptake = np.sum(beta*flux*area)/np.pi
    return mid, flux[:n], flux[n], uptake


def stat(sample):
    return sample.mean(), sample.std(ddof=1)/np.sqrt(sample.size)


def sigmas(a, b):
    return abs(a[0] - b[0])/np.hypot(a[1], b[1])


# ---- Shallow hole: forward, backward and deterministic roads -------------
H = 4.0
Z1, Z2 = 1.6, 2.4
N = 80000


def slope_stick(z):
    return 0.1 + 0.1*z


def no_stick(z):
    return np.zeros_like(z)


def band(z, surface):
    return (surface == WALL) & (z > Z1) & (z < Z2)


def floor_patch(z, surface):
    return surface == FLOOR


band_scale = 1/(2*(Z2 - Z1))       # mouth area / band area

equil = walk(launch_disk(N, 0.0, MOUTH), H, no_stick, patch=floor_patch)
equil_floor = stat(equil.score)
equil_hits = stat(equil.bounces)
assert sigmas(equil_floor, (1.0, 0.0)) < 4
assert sigmas(equil_hits, (2*H + 1, 0.0)) < 4     # surface area / mouth area

fwd = walk(launch_disk(N, 0.0, MOUTH), H, slope_stick, patch=band)
bwd = walk(launch_wall(N, Z1, Z2), H, slope_stick)
f_band, b_band = stat(fwd.score*band_scale), stat(bwd.weight)
mid, ring, floor_flux, uptake = ring_balance(H, slope_stick)
d_band = ring[(mid > Z1) & (mid < Z2)].mean()
assert f_band[1] < 0.03*f_band[0] and b_band[1] < 0.03*b_band[0]
assert sigmas(f_band, b_band) < 4
assert sigmas(f_band, (d_band, 0)) < 4 and sigmas(b_band, (d_band, 0)) < 4
f_uptake = stat(1 - fwd.weight)
assert sigmas(f_uptake, (uptake, 0)) < 4
f_path = fwd.aged.sum()/fwd.score.sum()
b_path = np.sum(bwd.weight*bwd.path)/bwd.weight.sum()
assert abs(f_path/b_path - 1) < 0.04              # sampling noise near 1 percent

# Source lobe of power 4, seen from the floor
Q = 4
f_beam = stat(walk(launch_disk(N, 0.0, MOUTH), H, slope_stick,
                   first_power=Q, patch=floor_patch).score)
run = walk(launch_disk(N, H, FLOOR), H, slope_stick)
b_plain = stat(run.weight)
b_beam = stat(run.weight*(Q + 1)/2*run.exit_cos**(Q - 1))
assert sigmas(b_plain, (floor_flux, 0)) < 4
assert sigmas(f_beam, b_beam) < 4 and sigmas(f_beam, b_plain) > 5

# Re-emission lobe of power 3, seen from the wall band
M = 3
f_lobe = stat(walk(launch_disk(N, 0.0, MOUTH), H, slope_stick,
                   power=M, patch=band).score*band_scale)
b_lobe = stat(walk(launch_wall(N, Z1, Z2), H, slope_stick, lobe_weight=M).weight)
b_naive = stat(walk(launch_wall(N, Z1, Z2), H, slope_stick,
                    first_power=M, power=M).weight)
assert sigmas(f_lobe, b_lobe) < 4 and sigmas(f_lobe, b_naive) > 5

# ---- Worked example: O2 in a deep hole, prescribed coverage front --------
# Rough inputs. The sharp front is assumed, not the result of a pulse: filling
# an empty hole with this sticking law gives a much broader coverage profile.
radius_nm, length_nm = 50.0, 1000.0
temperature, pressure_torr = 550.0, 0.1
beta_bare, front_nm, width_nm = 0.05, 400.0, 50.0
sites = 5e18                       # molecules per m2 at full coverage
diameter_nm, hole_fraction = 0.36, 0.30
bind_ev, attempt_s = 0.20, 1e-13


def coverage(z_nm):
    return 1/(1 + np.exp((z_nm - front_nm)/width_nm))


def sticking(beta0=beta_bare, order=1, radius=radius_nm):
    return lambda z: beta0*(1 - coverage(z*radius))**order


mass = 2*15.999*const.atomic_mass
kT = const.k*temperature
pressure = pressure_torr*const.torr
mean_speed = np.sqrt(8*kT/(np.pi*mass))
open_flux = pressure/np.sqrt(2*np.pi*mass*kT)
thermal = np.sqrt(2*kT/mass)
one_way = quad(lambda u: u*np.exp(-u*u)/np.sqrt(np.pi), 0, np.inf)[0]
assert abs(pressure/kT*thermal*one_way/open_flux - 1) < 1e-8
inverse_speed = (quad(lambda u: u**2*np.exp(-u*u), 0, np.inf)[0]
                 / quad(lambda u: u**3*np.exp(-u*u), 0, np.inf)[0])/thermal
assert abs(inverse_speed*mean_speed - 1) < 1e-8

D = length_nm/radius_nm
stick = sticking()
mid, ring, bottom, hole_uptake = ring_balance(D, stick)
coarse_bottom = ring_balance(D, stick, 200)[2]
assert abs(coarse_bottom/bottom - 1) < 2e-3
growth_scale = open_flux/sites
rows = []
for z_nm in (200.0, 400.0, 600.0, 800.0):
    z = z_nm/radius_nm
    estimate = stat(walk(launch_wall(8000, z, z), D, stick).weight)
    balance = np.interp(z, mid, ring)
    assert sigmas(estimate, (balance, 0)) < 4
    rows.append((z_nm, coverage(z_nm), stick(z), *estimate, balance,
                 growth_scale*stick(z)*balance/1000))
deep = walk(launch_disk(20000, D, FLOOR), D, stick)
estimate = stat(deep.weight)
assert sigmas(estimate, (bottom, 0)) < 4
rows.append((length_nm, coverage(length_nm), stick(D), *estimate, bottom,
             growth_scale*stick(D)*bottom/1000))

killed = walk(launch_disk(20000, D, FLOOR), D, stick, kill=True)
killed_mean = stat(killed.weight)
assert sigmas(killed_mean, (bottom, 0)) < 4
assert deep.weight.std() < killed.weight.std()
CUT = 50
cut_mean = stat(deep.weight*(deep.bounces <= CUT))
assert cut_mean[0] < bottom - 5*cut_mean[1]

# ---- Sizes of neglected effects ------------------------------------------
total = deep.weight.sum()
path_m = np.sum(deep.weight*deep.path)/total*radius_nm*1e-9
hits = np.sum(deep.weight*deep.bounces)/total
age = path_m/mean_speed
free_path = kT/(np.sqrt(2)*np.pi*(diameter_nm*1e-9)**2*pressure)
max_growth = growth_scale*np.max(stick(mid)*ring)
residence = attempt_s*np.exp(bind_ev*const.e/kT)
tilt = 0.75*hole_fraction*hole_uptake
tilt_factor = (1 + tilt*deep.exit_cos)/(1 + 2*tilt/3)
tilt_change = np.sum(deep.weight*tilt_factor)/total - 1
small_radius = radius_nm - diameter_nm/2
size_change = ring_balance(length_nm/small_radius,
                           sticking(radius=small_radius))[2]/bottom - 1
two_site = ring_balance(D, sticking(order=2))[2]
double_beta = ring_balance(D, sticking(beta0=2*beta_bare))[2]
assert path_m/free_path < 0.1 and max_growth*age < 0.01

# ---- Output ---------------------------------------------------------------
print("SHALLOW HOLE: depth/radius", H, "; wall band z/radius", Z1, "to", Z2)
print("sticking 0.1 + 0.1 z/radius; trajectories per run", N)
print("(value, standard error); fluxes relative to open surface")
print("no sticking, floor flux: %.4f %.4f" % equil_floor)
print("no sticking, impacts per entrant: %.3f %.3f" % equil_hits)
print("band flux, forward:  %.4f %.4f" % f_band)
print("band flux, backward: %.4f %.4f" % b_band)
print("band flux, ring balance: %.4f" % d_band)
print("hole uptake, forward: %.4f %.4f" % f_uptake)
print("hole uptake, ring balance: %.4f" % uptake)
print("mean path to band/radius, fwd, bwd: %.3f %.3f" % (f_path, b_path))
print("source lobe power", Q, ", floor flux:")
print("  forward %.4f %.4f" % f_beam)
print("  backward with source factor %.4f %.4f" % b_beam)
print("  backward without factor %.4f %.4f" % b_plain)
print("re-emission lobe power", M, ", band flux:")
print("  forward %.4f %.4f" % f_lobe)
print("  backward with impact factor %.4f %.4f" % b_lobe)
print("  backward reusing the lobe %.4f %.4f" % b_naive)
print("O2 EXAMPLE: hole diameter %.0f nm, depth %.0f nm" % (2*radius_nm, length_nm))
print("temperature %.0f K, pressure %.2f Torr" % (temperature, pressure_torr))
print("bare sticking %.2f, front %.0f nm, width parameter %.0f nm"
      % (beta_bare, front_nm, width_nm))
print("full coverage %.1f molecules/nm2" % (sites*1e-18))
print("mean speed %.1f m/s" % mean_speed)
print("open-surface flux %.3e molecules/(m2 s)" % open_flux)
print("depth nm, coverage, sticking, backward flux, error, balance, growth 1/ms")
for row in rows:
    print("%5.0f %.5f %.5f %.4f %.4f %.4f %.4f" % row)
print("(last row is the floor); hole uptake probability %.4f" % hole_uptake)
print("floor flux, 200 and 400 rings: %.5f %.5f" % (coarse_bottom, bottom))
print("floor, killed trajectories: %.4f %.4f" % killed_mean)
print("spread per launch, weighted and killed: %.4f %.4f"
      % (deep.weight.std(), killed.weight.std()))
print("impacts per launch, weighted and killed: %.1f %.1f"
      % (deep.bounces.mean(), killed.bounces.mean()))
print("floor, cut after %d impacts: %.4f %.4f" % (CUT, *cut_mean))
print("NEGLECTED EFFECTS, for molecules reaching the floor")
print("mean path %.3f um, mean earlier impacts %.1f" % (path_m*1e6, hits))
print("O2 collision diameter %.2f nm, free path %.3f mm" % (diameter_nm, free_path*1e3))
print("path/free path %.5f" % (path_m/free_path))
print("flight age %.3f ns, largest coverage drift in it %.2e" % (age*1e9, max_growth*age))
print("binding %.2f eV, attempt time %.1e s" % (bind_ev, attempt_s))
print("stay per impact %.3f ps, total %.4f ns" % (residence*1e12, residence*hits*1e9))
print("hole area fraction %.2f, gas anisotropy %.4f" % (hole_fraction, tilt))
print("floor flux change from anisotropy %.3f percent" % (100*tilt_change))
print("floor flux change from molecular size %.3f percent" % (100*size_change))
print("floor flux with two-site sticking law %.4f" % two_site)
print("floor flux with doubled bare sticking %.4f" % double_beta)
print("tests ok")
```

It prints:

```
SHALLOW HOLE: depth/radius 4.0 ; wall band z/radius 1.6 to 2.4
sticking 0.1 + 0.1 z/radius; trajectories per run 80000
(value, standard error); fluxes relative to open surface
no sticking, floor flux: 1.0003 0.0067
no sticking, impacts per entrant: 8.969 0.039
band flux, forward:  0.2417 0.0013
band flux, backward: 0.2407 0.0011
band flux, ring balance: 0.2407
hole uptake, forward: 0.6213 0.0013
hole uptake, ring balance: 0.6212
mean path to band/radius, fwd, bwd: 5.209 5.221
source lobe power 4 , floor flux:
  forward 0.2421 0.0014
  backward with source factor 0.2381 0.0020
  backward without factor 0.1489 0.0010
re-emission lobe power 3 , band flux:
  forward 0.2714 0.0014
  backward with impact factor 0.2718 0.0017
  backward reusing the lobe 0.1852 0.0010
O2 EXAMPLE: hole diameter 100 nm, depth 1000 nm
temperature 550 K, pressure 0.10 Torr
bare sticking 0.05, front 400 nm, width parameter 50 nm
full coverage 5.0 molecules/nm2
mean speed 603.3 m/s
open-surface flux 2.648e+23 molecules/(m2 s)
depth nm, coverage, sticking, backward flux, error, balance, growth 1/ms
  200 0.98201 0.00090 0.6130 0.0048 0.6119 0.0291
  400 0.50000 0.02500 0.3267 0.0041 0.3291 0.4357
  600 0.01799 0.04910 0.1524 0.0027 0.1517 0.3944
  800 0.00034 0.04998 0.0815 0.0018 0.0802 0.2123
 1000 0.00001 0.05000 0.0681 0.0011 0.0684 0.1812
(last row is the floor); hole uptake probability 0.1760
floor flux, 200 and 400 rings: 0.06846 0.06842
floor, killed trajectories: 0.0647 0.0017
spread per launch, weighted and killed: 0.1489 0.2460
impacts per launch, weighted and killed: 191.0 20.9
floor, cut after 50 impacts: 0.0467 0.0010
NEGLECTED EFFECTS, for molecules reaching the floor
mean path 4.368 um, mean earlier impacts 41.6
O2 collision diameter 0.36 nm, free path 0.989 mm
path/free path 0.00442
flight age 7.240 ns, largest coverage drift in it 3.85e-06
binding 0.20 eV, attempt time 1.0e-13 s
stay per impact 6.802 ps, total 0.2832 ns
hole area fraction 0.30, gas anisotropy 0.0396
floor flux change from anisotropy 0.425 percent
floor flux change from molecular size -0.928 percent
floor flux with two-site sticking law 0.0766
floor flux with doubled bare sticking 0.0262
tests ok
```
